# Field tuning of a quartic paraelectric from low to high field

A calculation of the charge or capacitance of a biased SrTiO$_3$ film has to decide how its permittivity depends on field. One may keep a constant, subtract a term in $E^2$, or use the high-field power law $E^{-2/3}$. The choice depends on where the working field lies relative to a scale set by two material coefficients. For the film treated below at 300 K, that scale is 0.81 MV/cm.

## The model and its two simplest cases

Let $P$ be the polarization of the soft mode, uniform through the film and parallel to the field $E$ inside it. By inversion symmetry, the energy density at zero field contains even powers of $P$. I keep two of them:

$$
f(P)=\tfrac12 aP^2+\tfrac14 bP^4-EP,\qquad a>0,\quad b>0 .
$$

Setting $df/dP=0$ gives the equation of state

$$
E=aP+bP^3 .
$$

Since $dE/dP=a+3bP^2$ is positive, each field has one polarization, and there is no hysteresis. The soft-mode response to a small signal on top of the bias is

$$
\chi\equiv\frac{dP}{dE}=\frac{1}{a+3bP^2}.
$$

The other modes and the electrons are represented by a constant background $\varepsilon_b$. The displacement is $D=\varepsilon_0\varepsilon_bE+P$, so the small-signal relative permittivity is

$$
\varepsilon=\frac{1}{\varepsilon_0}\frac{dD}{dE}=\varepsilon_b+\frac{\chi}{\varepsilon_0}.
$$

I call $\chi/\varepsilon_0$ the soft permittivity.

First case: $b=0$. Then $P=E/a$ and $\chi=\chi_0=1/a$, with no tuning.

Second case: $a=0$. Then $P=(E/b)^{1/3}$, and differentiation gives

$$
\chi=\frac{1}{3b^{1/3}E^{2/3}} .
$$

The power $-2/3$ is therefore the response of a purely quartic well. With both terms present, the model passes from the first case to the second as the field rises. In a real paraelectric, breakdown or higher-order terms may intervene before the second case is reached.

## Both terms together

The two terms of the equation of state are equal at $P_0=\sqrt{a/b}$. Put $P=P_0p$:

$$
E=aP_0p+bP_0^3p^3=\frac{a^{3/2}}{b^{1/2}}\,(p+p^3).
$$

With $E_0=a^{3/2}/b^{1/2}$ and $x=E/E_0$ this becomes

$$
p+p^3=x,\qquad \frac{\chi}{\chi_0}=\frac{dp}{dx}=\frac{1}{1+3p^2}.
$$

One curve serves every $a$ and $b$. It has a closed form. Try $p=(2/\sqrt3)\sinh\theta$:

$$
p+p^3=\frac{2}{3\sqrt3}\left(3\sinh\theta+4\sinh^3\theta\right)=\frac{2}{3\sqrt3}\sinh3\theta ,
$$

so $\sinh3\theta=3\sqrt3\,x/2$. Also $1+3p^2=1+4\sinh^2\theta$, while $\cosh3\theta=\cosh\theta\,(4\cosh^2\theta-3)=\cosh\theta\,(1+4\sinh^2\theta)$. Hence

$$
\frac{\chi}{\chi_0}=\frac{\cosh\theta}{\cosh3\theta},\qquad \theta=\tfrac13\operatorname{arsinh}\!\left(\frac{3\sqrt3}{2}x\right).
$$

This can be tested without solving the cubic. At the minimum, $df_{\min}/dE=-P$, because the change of $P$ contributes nothing where $\partial f/\partial P=0$. A second derivative gives $\chi=-d^2f_{\min}/dE^2$. Numerical minimization and differencing at $x=0$, 0.1, 0.5, 2 and 20 agreed with the closed form to a relative $10^{-5}$.

## Limit one: low field

Reversing $x$ reverses $p$, so the expansion has odd powers: $p=x+c_3x^3+c_5x^5+\dots$ Its cube is $p^3=x^3+3c_3x^5+\dots$ Matching powers in $p+p^3=x$ gives

$$
c_3+1=0,\qquad c_5+3c_3=0 ,
$$

so $c_3=-1$, $c_5=3$. Differentiating,

$$
\frac{\chi}{\chi_0}=1-3x^2+15x^4-\dots,\qquad
\frac{\chi_0-\chi}{\chi_0}\simeq\frac{3bE^2}{a^3}.
$$

The factor 3 belongs to the small-signal response. The ratio $P/E$, which measures the total soft-mode charge per unit field, follows $p/x=1-x^2+\dots$ and falls one third as fast.

The quadratic law is a lower bound. For $x\ge0$ we have $p\le x$, and $(1+3p^2)(1-3p^2)=1-9p^4\le1$, so

$$
\frac{1}{1+3p^2}\ge1-3p^2\ge1-3x^2 .
$$

Further terms do not extend the series indefinitely. On the imaginary axis put $x=iy$, $p=iq$; then $q-q^3=y$. Starting from zero, $q$ reaches $1/\sqrt3$ at $y=2/(3\sqrt3)=0.385$, where $dy/dq=0$ and two roots merge. The same condition, $1+3p^2=0$, fixes all the finite branch points, and they lie at $x=\pm0.385i$. The series therefore converges for $|x|<0.385$.

## Limit two: high field

Now the cubic term dominates. Write $p=x^{1/3}s$ and divide the equation by $x$:

$$
s^3+\delta s=1,\qquad \delta=x^{-2/3}.
$$

For small $\delta$ put $s=1+s_1\delta+s_2\delta^2+s_3\delta^3+\dots$ The three orders give

$$
3s_1+1=0,\qquad 3s_2+3s_1^2+s_1=0,\qquad 3s_3+6s_1s_2+s_1^3+s_2=0 ,
$$

hence $s_1=-1/3$, $s_2=0$, $s_3=1/81$. Therefore

$$
p=x^{1/3}-\tfrac13x^{-1/3}+\tfrac1{81}x^{-5/3}+\dots
$$

$$
\frac{\chi}{\chi_0}=\tfrac13x^{-2/3}+\tfrac19x^{-4/3}-\tfrac{5}{243}x^{-8/3}+\dots
$$

Restoring $E_0^{2/3}=a/b^{1/3}$ and $\chi_0=1/a$ in the first two terms,

$$
\chi\simeq\frac{1}{3b^{1/3}E^{2/3}}+\frac{a}{9b^{2/3}E^{4/3}} .
$$

The leading term is the purely quartic result and does not contain $a$. The power belongs to the soft part: the total permittivity tends to $\varepsilon_b$, not to zero.

## Numbers for a SrTiO$_3$ capacitor

Take a metal/SrTiO$_3$/metal capacitor with rough typical parameters: Curie constant $C=8\times10^4$ K, Curie–Weiss temperature $T_0=35$ K, $b=8\times10^9$ V m$^5$/C$^3$ and $\varepsilon_b=6$. The Curie–Weiss law for the soft part, $\chi_0/\varepsilon_0=C/(T-T_0)$, fixes $a=(T-T_0)/(\varepsilon_0C)$, while $b$ is held constant. At 300 K the zero-field soft permittivity is $80000/265=302$, with $a=3.74\times10^8$ V m/C, $P_0=21.6$ μC/cm$^2$ and $E_0=0.809$ MV/cm. At 120 K it is 941, and $E_0$ falls to 0.147 MV/cm. SrTiO$_3$ is a quantum paraelectric and begins to leave the Curie–Weiss law on cooling: replacing $T$ by $(T_1/2)\coth(T_1/2T)$ with a rough $T_1=80$ K changes these two values to about 895 and 0.159 MV/cm, while the 300 K values move by about 1%.

At 300 K and 0.1 MV/cm, $x=0.124$. The quadratic loss is $3x^2=0.046$, giving a soft permittivity of 288; the exact model value is 289. At 2 MV/cm, $P=23.98$ μC/cm$^2$, so $p=23.98/21.63=1.109$ and

$$
\frac{\chi}{\varepsilon_0}=\frac{301.9}{1+3(1.109)^2}\simeq64 .
$$

Soft permittivities compare as follows:

| T (K) | E (MV/cm) | exact | leading | two terms |
|---|---|---|---|---|
| 300 | 0.5 | 174 | 139 | 202 |
| 300 | 1 | 108 | 87 | 113 |
| 300 | 2 | 64 | 55 | 65 |
| 120 | 1 | 95 | 87 | 95 |
| 120 | 2 | 58 | 55 | 58 |

Relative to the exact soft permittivity, the quadratic law reaches a 5% error at 0.20 MV/cm at 300 K and at 0.037 MV/cm at 120 K. The leading high-field law comes within 5% at 12.8 MV/cm at 300 K, far above a rough breakdown field of 2 MV/cm; at 120 K the corresponding field is 2.3 MV/cm. The two-term law reaches 5% at 0.93 MV/cm at 300 K. Within this model it is the useful high-field formula for the room-temperature film.

## Why a fitted slope can mislead

The local exponent of the soft part is

$$
n=\frac{d\ln\chi}{d\ln E}=x(1+3p^2)\frac{d}{dx}\frac1{1+3p^2}
=-\frac{6p^2(1+p^2)}{(1+3p^2)^2},
$$

where $dp/dx=1/(1+3p^2)$ and $x=p(1+p^2)$ were used. With $u=p^2$, the derivative of $|n|$ with respect to $u$ has the sign of

$$
(1+2u)(1+3u)-6u(1+u)=1-u .
$$

The steepest exponent is thus $-12/16=-3/4$, at $p=1$, $x=2$. Setting $|n|=2/3$ gives $18u+18u^2=2+12u+18u^2$, so $u=1/3$ and $x=4/(3\sqrt3)=0.77$. The slope passes $-2/3$ there, steepens, and returns to $-2/3$ from the steep side. At this first passage the leading law is still 21% below the exact value.

The background adds a second disguise. At 300 K and 2 MV/cm the soft exponent is $-0.748$, but the total permittivity has exponent $-0.748\times64.4/70.4=-0.684$. This is close to $-2/3$ because two departures partly cancel.

A one-parameter interpolation $(1+kx^2)^{-1/3}$ also cannot match both ends. Its low-field form $1-kx^2/3$ requires $k=9$, whereas its high-field form $k^{-1/3}x^{-2/3}$ requires $k=27$. At 300 K and 2 MV/cm these choices err by $+23\%$ and $-15\%$ of the soft permittivity.

## Changing the stiffness at fixed field

In the model, with $b$ held constant, heating from 300 to 358 K lowers the zero-field soft permittivity from 302 to 248, yet at 2 MV/cm it rises from 64.4 to 66.0. The rise is small: a 7% increase of $b$ over the same interval would cancel it. To see why, hold $E$ and $b$ fixed and differentiate the equation of state with respect to $a$:

$$
0=P+(a+3bP^2)\frac{dP}{da},\qquad \frac{dP}{da}=-\frac{P}{a+3bP^2}.
$$

Then

$$
\frac{d(1/\chi)}{da}=1+6bP\frac{dP}{da}=\frac{a-3bP^2}{a+3bP^2}.
$$

A larger $a$ stiffens the well directly, but it also reduces $P$ and with it the quartic stiffening. The second effect wins when $p^2>1/3$, that is, $x>0.77$. The same sign appears in the second term of the high-field expansion.

The stiffness also sets the soft-mode frequency. With a constant inertia $m$ and no damping, $m\ddot P=E-aP-bP^3$. A small departure $\eta$ from the biased state obeys $m\ddot\eta=-(a+3bP^2)\eta$, so

$$
\frac{\omega^2(E)}{\omega^2(0)}=\frac{\chi_0}{\chi}.
$$

At high field $\omega\propto E^{1/3}$. At 300 K and 2 MV/cm the model frequency is 2.2 times its zero-field value. In a real crystal the strain cannot follow the soft-mode vibration, whereas the static $b$ includes its relaxation; with rough electrostrictive constants this raises the ratio by 4 to 8%. Integrating the full nonlinear equation with a small initial displacement at $x=0.5$, 2 and 20 confirmed the relation to a relative $10^{-4}$.

## Adding interface layers: the size effect

Let the film, of thickness $t$, be in series with linear interface layers. Define $\lambda$ as the sum of each layer's thickness divided by its relative permittivity. With no interface charge or built-in voltage, $D$ is continuous and

$$
F\equiv\frac Vt=E+\frac{\lambda}{\varepsilon_0t}D .
$$

Differentiating with respect to $D$ gives the apparent permittivity:

$$
\frac1{\varepsilon_{\rm app}}=\frac1\varepsilon+\frac\lambda t .
$$

If $\varepsilon_b$ is neglected, $D=P$, and the equation of state keeps its form:

$$
F=a_{\rm eff}P+bP^3,\qquad a_{\rm eff}=a+\frac{\lambda}{\varepsilon_0t}.
$$

Both limiting laws carry over with $a\to a_{\rm eff}$. The relative low-field loss, $3bF^2/a_{\rm eff}^3$, weakens in thin films, while the leading high-field term is unchanged.

For $\lambda=0.05$ nm, an assumed rough value, a 50 nm film at 300 K has a total zero-field permittivity of $307.9/(1+0.001\times307.9)=235$. A 10 nm film with the same $\lambda$ has 121. At $F=2$ MV/cm they have 72.0 and 72.1. This agreement is not yet the asymptotic limit. Here $a_{\rm eff}/a$ is 1.30 and 2.51, so $x=1.7$ and 0.6 on the rescaled curve. The two films lie on opposite sides of the maximum in $\chi$ as a function of stiffness; at this field the total permittivity peaks near 73 for films of 15 to 20 nm. The closeness of the two values is accidental: with $\varepsilon_b=0$ they are 66.5 and 69.0. The interface layers take about 1.0 V of the applied 2 V in the 10 nm film and about 1.3 V of the applied 10 V in the 50 nm film, so the assumption that they remain linear is doubtful for both films at this field.

## Where real devices leave the model

In a transistor gate, the channel charge limits the displacement. A density of $10^{13}$ cm$^{-2}$ supplies $D=1.6$ μC/cm$^2$, which corresponds to 0.059 MV/cm in the SrTiO$_3$ and a 1.6% loss of soft permittivity at 300 K. Driving the SrTiO$_3$ to 1 MV/cm would put about 50 MV/cm across an SiO$_2$ interlayer, well above its rough breakdown field of 10 MV/cm. For these parameters, at 300 K and without trapped charge, the gate stays in the quadratic regime up to a channel density of about $3\times10^{13}$ cm$^{-2}$, and an SiO$_2$ interlayer limits the density to about $2\times10^{13}$ cm$^{-2}$; strong tuning needs electrodes, such as metal plates, that can supply a much larger charge density.

Substrate strain is the largest omitted effect estimated here for the zero-field response of the 300 K capacitor, apart from the interface layers. For fixed equal in-plane strain $u_m$, electrostriction leaves an elastic strain $u_m-QP^2$ and an energy density $(u_m-QP^2)^2/(s_{11}+s_{12})$. Comparing powers of $P$ gives

$$
\Delta a=-\frac{4u_mQ}{s_{11}+s_{12}},\qquad \Delta b=\frac{4Q^2}{s_{11}+s_{12}} .
$$

Rough values $Q=-0.014$ m$^4$/C$^2$ and $s_{11}+s_{12}=2.65\times10^{-12}$ Pa$^{-1}$ raise $b$ by 4%. A tensile strain of 0.5% raises $a$ by 28%, which roughly halves the low-field tuning coefficient.

The quartic energy also has an upper limit. A further term $cP^6/6$, with $c>0$, adds $cP^5$ to $E$. The $-2/3$ law then needs a window $a/b\ll P^2\ll b/c$. Above it $E\simeq cP^5$ and $\chi\simeq1/(5cP^4)\propto E^{-4/5}$. A trial value $c=8\times10^9$ V m$^9$/C$^5$, not a measured coefficient, lowers the soft permittivity by 5% at 300 K and 2 MV/cm.

Leakage may intervene first. For an assumed 1.0 eV contact barrier, lowered by 0.23 eV by the image force at 2 MV/cm, free-electron thermionic emission gives about $10^{-6}$ A/cm$^2$ at 300 K and $2\times10^{-4}$ A/cm$^2$ at 358 K. These values are not the total leakage. Tunnelling at the Fermi level through the unlowered triangular barrier carries a factor of only about $e^{-34}$ for the free-electron mass, but thermally excited electrons meet a thinner and lower barrier. With that mass, their tunnelling current at 2 MV/cm is some tens of times the thermionic current at 300 K and of order ten times it at 358 K. For a carrier mass of about five free-electron masses the two become comparable. Defect-assisted current, nonuniform polarization and field-dependent fluctuation corrections to $a$ and $b$ are not included. The numerical output below gives the remaining values.

## Computed values

```
SrTiO3 capacitor, rough parameters
Curie constant 80000 K, T0 35 K
b = 8.0e+09 V m^5/C^3, background permittivity 6
300 K: a = 3.741e+08 V m/C, soft permittivity(0) = 301.9
300 K: E0 = 0.8090 MV/cm, P0 = 21.63 uC/cm2
120 K: a = 1.2e+08 V m/C, soft permittivity(0) = 941.2
120 K: E0 = 0.1470 MV/cm, P0 = 12.25 uC/cm2
Soft permittivity: exact | quadratic | leading | two-term law
300 K 0.1 MV/cm x=0.124 P=2.63 uC/cm2: 289.0 | 288.1 | 405.5 | 950.3
300 K 0.5 MV/cm x=0.618 P=10.73 uC/cm2: 173.7 | -44.0 | 138.7 | 202.4
300 K 1.0 MV/cm x=1.236 P=16.73 uC/cm2: 108.0 | -1081.8 | 87.4 | 112.7
300 K 2.0 MV/cm x=2.472 P=23.98 uC/cm2: 64.4 | -5232.8 | 55.0 | 65.1
120 K 0.1 MV/cm x=0.680 P=6.50 uC/cm2: 510.0 | -366.0 | 405.5 | 580.3
120 K 0.5 MV/cm x=3.402 P=15.73 uC/cm2: 158.2 | -31738.8 | 138.7 | 159.1
120 K 1.0 MV/cm x=6.804 P=21.06 uC/cm2: 95.4 | -129778.7 | 87.4 | 95.5
120 K 2.0 MV/cm x=13.608 P=27.53 uC/cm2: 58.2 | -521938.4 | 55.0 | 58.3
5% error, quadratic law: x = 0.249; 0.201 MV/cm (300 K), 0.037 MV/cm (120 K)
5% error, leading law: x = 15.819; 12.798 MV/cm (300 K), 2.325 MV/cm (120 K)
5% error, two-term law: x = 1.144; 0.925 MV/cm (300 K), 0.168 MV/cm (120 K)
Low-field coefficients: 1.0000 -3.0000 15.0000
High-field coefficients: 0.3333 0.1111
Series radius in x: 0.3849
Steepest local exponent -0.7500 at x = 2.00
Exponent first equals -2/3 at x: 0.7698
Leading law / exact at that x: 0.7937
Interpolation k: low field 9.001, high field 26.987
Interpolation error, k=9, 300 K, 2 MV/cm: 22.5 %
Interpolation error, k=27, 300 K, 2 MV/cm: -14.7 %
Soft-mode frequency ratio, 300 K, 2 MV/cm: 2.165
Exponent, 300 K, 2 MV/cm: soft -0.748, total -0.684
Leading law equals background at: 55.6 MV/cm
Power with sixth-order term, extreme field: -0.8001
Trial sixth-order coefficient c: 8e+09 V m^9/C^5
Its effect on soft part, 300 K, 2 MV/cm: -4.67 %
Interface length lambda: 0.05 nm
50 nm film, total permittivity at 0, 1, 2 MV/cm: 235.4, 115.1, 72.0
10 nm film, total permittivity at 0, 1, 2 MV/cm: 121.2, 98.4, 72.1
Clamping change of b: 3.7 %
Misfit 0.5% tensile: change of a 28.2 % (300 K)
358 K soft permittivity at 0, 2 MV/cm: 247.7, 66.0
Barrier 1.0 eV, image lowering 0.229 eV at 2 MV/cm
Thermionic current at 2 MV/cm: 1.2e-06 A/cm2 (300 K), 2.1e-04 A/cm2 (358 K)
Tunnelling exponent at 2 MV/cm: 34.2
Gate, 1e13 cm^-2: D = 1.602 uC/cm2, field 0.0591 MV/cm
Loss of soft permittivity in that gate: 1.56 %
SiO2 interlayer field for 1 MV/cm in SrTiO3: 50 MV/cm
```
